# Fitting a donor central-cell well and testing its excited s levels: verification in Python

```python
"""
Central-cell well for a donor: fit to 1s, then prediction of excited s levels.

Result under test: a short square well fitted only to the 1s energy predicts the
excited s levels of the same valley-orbit channel when the true core correction
is also short-ranged, and can fail when that correction is extended.
Equation: -u'' - (2/r) u - depth*theta(radius-r) u = E u, u(0)=0, E=-1/nu**2.
Energies are in effective Rydbergs (Ry*), lengths in effective Bohr radii (a*).
G(nu)=digamma(1-nu)-log(nu)+1/(2 nu) labels the exterior Coulomb solution.
Valley couplings: d same valley, g opposite valley, f any other valley.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.special import digamma


def outward(energy, depth, radius, dense=False):
    """Regular interior solution, started from its series at the origin."""
    start = 1e-6
    return solve_ivp(
        lambda r, y: [y[1], -(energy + depth + 2 / r) * y[0]],
        (start, radius), [start - start**2, 1 - 2 * start],
        method="DOP853", rtol=1e-11, atol=1e-14, dense_output=dense)


def inward(energy, radius):
    """Decaying exterior solution at the well edge, up to normalization."""
    nu = 1 / np.sqrt(-energy)
    far = 2 * nu**2 + 30 * nu
    sol = solve_ivp(
        lambda r, y: [y[1], -(energy + 2 / r) * y[0]],
        (far, radius), [1.0, -np.sqrt(-energy - 2 / far)],
        method="DOP853", rtol=1e-11, atol=1e-12)
    edge = sol.y[:, -1]
    return edge / np.hypot(*edge)


def fit_depth(energy, radius):
    u_out, du_out = inward(energy, radius)

    def mismatch(depth):
        u_in, du_in = outward(energy, depth, radius).y[:, -1]
        return du_in * u_out - u_in * du_out
    return brentq(mismatch, 0.0, (np.pi / radius)**2, xtol=1e-10)


def shoot_level(n, depth, radius):
    """Effective quantum number of the ns level."""
    def mismatch(nu):
        energy = -1 / nu**2
        u_out, du_out = inward(energy, radius)
        u_in, du_in = outward(energy, depth, radius).y[:, -1]
        return u_in * du_out - du_in * u_out
    low = 0.3 if n == 1 else n - 0.98
    return brentq(mismatch, low, n - 1e-3, xtol=1e-11)


def coulomb_label(nu):
    return digamma(1 - nu) - np.log(nu) + 1 / (2 * nu)


def spectral_elements(edges, order=12):
    """Stiffness, nodes, weights and per-element weights; u=0 at both ends."""
    legendre = np.polynomial.legendre.Legendre.basis(order)
    x = np.r_[-1.0, np.sort(legendre.deriv().roots().real), 1.0]
    p = legendre(x)
    w = 2 / (order * (order + 1) * p**2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    diff = p[:, None] / p[None, :] / gap
    np.fill_diagonal(diff, 0.0)
    diff[0, 0] = -order * (order + 1) / 4
    diff[-1, -1] = order * (order + 1) / 4
    local = diff.T @ (w[:, None] * diff)
    count = len(edges) - 1
    size = count * order + 1
    stiff = np.zeros((size, size))
    nodes = np.zeros(size)
    weights = np.zeros((count, size))
    for e in range(count):
        half = (edges[e + 1] - edges[e]) / 2
        part = slice(e * order, (e + 1) * order + 1)
        stiff[part, part] += local / half
        nodes[part] = edges[e] + half * (x + 1)
        weights[e, part] = w * half
    total = weights.sum(axis=0)
    keep = slice(1, -1)
    root = np.sqrt(total[keep])
    kinetic = stiff[keep, keep] / np.outer(root, root)
    return kinetic, nodes[keep], total[keep], weights[:, keep]


# Round model parameters, not a named material
mass_ratio, dielectric = 0.3, 12.0
radius = 0.1
targets = {"A1": -1.5, "T2": -1.1, "E": -1.05}
rydberg_mev = (const.value("Rydberg constant times hc in eV")
               * 1000 * mass_ratio / dielectric**2)
bohr_nm = const.value("Bohr radius") * 1e9 * dielectric / mass_ratio
ground = targets["A1"]

# Fit and prediction by shooting
depths = {name: fit_depth(e, radius) for name, e in targets.items()}
nus = np.array([shoot_level(n, depths["A1"], radius) for n in range(1, 5)])
levels = -1 / nus**2
assert abs(levels[0] - ground) < 1e-8

# Independent diagonalization, first calibrated on the bare Coulomb problem
edges = np.array([0, radius / 2, radius, .25, .6, 1.3, 2.6, 5, 9, 15,
                  23, 33, 45, 60, 80, 100])
kinetic, r, weight, element_weight = spectral_elements(edges)
coulomb = kinetic + np.diag(-2 / r)
core = element_weight[:2].sum(axis=0) / weight
bare = eigvalsh(coulomb, subset_by_index=[0, 2])
assert np.allclose(bare, -1 / np.arange(1, 4)**2, atol=1e-7)
diagonalized = eigvalsh(coulomb - depths["A1"] * np.diag(core),
                        subset_by_index=[0, 3])
shooting_difference = np.max(np.abs(diagonalized - levels))
assert shooting_difference < 1e-6

# Exterior integration against the Whittaker function
def exterior(nu, position):
    return mp.gamma(1 - nu) * mp.whitw(nu, 0.5, 2 * position / nu)


u_edge, du_edge = inward(ground, radius)
slope_exact = (mp.diff(lambda q: exterior(nus[0], q), radius)
               / exterior(nus[0], radius))
assert abs(du_edge / u_edge - float(slope_exact)) < 1e-6

# Slope of the interior logarithmic derivative with well depth
gx, gw = np.polynomial.legendre.leggauss(24)
gx, gw = (gx + 1) / 2, gw / 2
quad_r = radius * gx**2
quad_w = 2 * radius * gx * gw


def interior_log_slope(depth):
    u, du = outward(ground, depth, radius).y[:, -1]
    return du / u


step = 0.01
finite_difference = (interior_log_slope(depths["A1"] + step)
                     - interior_log_slope(depths["A1"] - step)) / (2 * step)
inside = outward(ground, depths["A1"], radius, dense=True)
slope_integral = -np.sum(quad_w * inside.sol(quad_r)[0]**2) / inside.y[0, -1]**2
assert abs(finite_difference / slope_integral - 1) < 1e-4

# Exact finite-range relation between pairs of levels
outer_wave, inner_wave = [], []
for nu, energy in zip(nus[:3], levels[:3]):
    outer_wave.append(np.array([float(exterior(nu, q)) for q in quad_r]))
    sol = outward(energy, depths["A1"], radius, dense=True)
    scale = float(exterior(nu, radius)) / sol.y[0, -1]
    inner_wave.append(scale * sol.sol(quad_r)[0])
range_lengths = []
for b in (1, 2):
    rho = np.sum(quad_w * (outer_wave[0] * outer_wave[b]
                           - inner_wave[0] * inner_wave[b]))
    left = coulomb_label(nus[b]) - coulomb_label(nus[0])
    right = (levels[0] - levels[b]) * rho / 2
    assert abs(left - right) < 2e-6
    range_lengths.append(rho)

# Smooth part of G is close to -1/(12 nu^2), within the next series term
smooth = coulomb_label(nus) - np.pi / np.tan(np.pi * nus)
remainder = smooth + 1 / (12 * nus**2)
assert np.all(remainder > 0) and np.all(remainder < 1 / (120 * nus**4))

# Zero-range prediction and approach to it as the well shrinks
ground_label = coulomb_label(1 / np.sqrt(-ground))
zero_range = np.array([
    -1 / brentq(lambda v: coulomb_label(v) - ground_label,
                n - 1 + 1e-6, n - 1e-6)**2 for n in (2, 3, 4)])
radii = np.array([0.05, 0.1, 0.2, 0.4])
scan_depths, scan_2s = [], []
for trial in radii:
    depth = depths["A1"] if trial == radius else fit_depth(ground, trial)
    energy = (levels[1] if trial == radius
              else -1 / shoot_level(2, depth, trial)**2)
    scan_depths.append(depth)
    scan_2s.append(energy)
range_error = np.abs(np.array(scan_2s) - zero_range[0])
assert np.all(np.diff(range_error) > 0)
assert range_error[0] < 0.02 * abs(zero_range[0] + 0.25)

# Full six-valley problem against separate channel calculations
second = {"A1": levels[1]}
for name in ("T2", "E"):
    second[name] = -1 / shoot_level(2, depths[name], radius)**2
f_coupling = (depths["A1"] - depths["E"]) / 6
pair_sum = (depths["A1"] + 2 * depths["E"]) / 3
d_coupling = (pair_sum + depths["T2"]) / 2
g_coupling = (pair_sum - depths["T2"]) / 2
valley = np.full((6, 6), f_coupling)
np.fill_diagonal(valley, d_coupling)
for i in range(0, 6, 2):
    valley[i, i + 1] = valley[i + 1, i] = g_coupling
full = np.kron(np.eye(6), coulomb) - np.kron(valley, np.diag(core))
valley_levels = eigvalsh(full, subset_by_index=[0, 11])
degeneracy = {"A1": 1, "T2": 3, "E": 2}
expected = []
for shell in (targets, second):
    for name, multiplicity in degeneracy.items():
        expected.extend([shell[name]] * multiplicity)
assert np.allclose(valley_levels, np.sort(expected), atol=1e-6)

# Blind references: other cores tuned to the same 1s energy
references = {
    "Yukawa 0.05": np.exp(-r / 0.05) * 2 / r,
    "Gauss 0.1": np.exp(-(r / 0.1)**2),
    "Gauss 1": np.exp(-r**2),
    "Gauss 4": np.exp(-(r / 4)**2),
}
reference_results = {}
for name, shape in references.items():
    def ground_error(strength):
        matrix = coulomb - strength * np.diag(shape)
        return eigvalsh(matrix, subset_by_index=[0, 0])[0] - ground
    high = 1.0
    while ground_error(high) > 0:
        high *= 2
    strength = brentq(ground_error, 0.0, high, xtol=1e-10)
    energy = eigvalsh(coulomb - strength * np.diag(shape),
                      subset_by_index=[0, 2])
    bare_excited = np.array([-1 / 4, -1 / 9])
    error = (levels[1:3] - energy[1:]) / (energy[1:] - bare_excited)
    reference_results[name] = (strength, energy[1:], error)
for name in ("Yukawa 0.05", "Gauss 0.1"):
    assert np.max(np.abs(reference_results[name][2])) < 0.03
assert abs(reference_results["Gauss 4"][2][0]) > 0.3

# Numerical record
print(f"mass = {mass_ratio:.1f} m_e; dielectric constant = {dielectric:.0f}")
print(f"Ry* = {rydberg_mev:.3f} meV; a* = {bohr_nm:.4f} nm")
print(f"well radius = {radius:.2f} a* = {radius * bohr_nm:.4f} nm")
for name in targets:
    print(f"{name}: 1s = {targets[name]:.3f} Ry*, depth = {depths[name]:.4f} Ry*")
print(f"A1 depth = {depths['A1'] * rydberg_mev / 1000:.3f} eV")
print(f"edge log slope at 1s = {du_edge / u_edge:.5f} 1/a*")
print(f"d(log slope)/d(depth) = {slope_integral:.6f} 1/(a* Ry*)")
for n, nu, energy in zip(range(1, 5), nus, levels):
    print(f"A1 {n}s: E = {energy:.6f} Ry* = {energy * rydberg_mev:.3f} meV")
    print(f"  nu = {nu:.6f}, defect = {n - nu:.6f}")
print(f"max shooting-diagonalization gap = {shooting_difference:.1e} Ry*")
for n, energy in zip((2, 3, 4), zero_range):
    contact = -1 / n**2 + (ground + 1) / n**3
    print(f"{n}s: zero range {energy:.6f}, 1/n^3 rule {contact:.6f} Ry*")
print(f"G(1s) = {ground_label:.6f}, G(2s) = {coulomb_label(nus[1]):.6f}")
print(f"smooth part of G: 1s {smooth[0]:.6f}, 2s {smooth[1]:.6f}")
print(f"rho: 1s-2s {range_lengths[0]:.6f}, 1s-3s {range_lengths[1]:.6f} a*")
for trial, depth, energy in zip(radii, scan_depths, scan_2s):
    print(f"R={trial:.2f} a*: depth {depth:.4f}, 2s {energy:.6f} Ry*")
print(f"d, g, f = {d_coupling:.4f}, {g_coupling:.4f}, {f_coupling:.4f} Ry*")
for name in second:
    print(f"{name} 2s = {second[name]:.6f} Ry* = "
          f"{second[name] * rydberg_mev:.3f} meV")
print("Reference core lengths are in a*; errors are relative to core shift")
for name, (strength, energy, error) in reference_results.items():
    unit = "(dimensionless)" if name.startswith("Yukawa") else "Ry*"
    print(f"{name}: strength = {strength:.5f} {unit}")
    print(f"  2s {energy[0]:.6f}, 3s {energy[1]:.6f} Ry*")
    print(f"  prediction error: 2s {100 * error[0]:.2f}%, "
          f"3s {100 * error[1]:.2f}%")
print("PASS")
```

Printed output:

```
mass = 0.3 m_e; dielectric constant = 12
Ry* = 28.345 meV; a* = 2.1167 nm
well radius = 0.10 a* = 0.2117 nm
A1: 1s = -1.500 Ry*, depth = 132.8393 Ry*
T2: 1s = -1.100 Ry*, depth = 58.9483 Ry*
E: 1s = -1.050 Ry*, depth = 35.1044 Ry*
A1 depth = 3.765 eV
edge log slope at 1s = 3.85340 1/a*
d(log slope)/d(depth) = -0.043305 1/(a* Ry*)
A1 1s: E = -1.500000 Ry* = -42.518 meV
  nu = 0.816497, defect = 0.183503
A1 2s: E = -0.301719 Ry* = -8.552 meV
  nu = 1.820533, defect = 0.179467
A1 3s: E = -0.125646 Ry* = -3.561 meV
  nu = 2.821147, defect = 0.178853
A1 4s: E = -0.068480 Ry* = -1.941 meV
  nu = 3.821348, defect = 0.178652
max shooting-diagonalization gap = 4.7e-10 Ry*
2s: zero range -0.302190, 1/n^3 rule -0.312500 Ry*
3s: zero range -0.125790, 1/n^3 rule -0.129630 Ry*
4s: zero range -0.068541, 1/n^3 rule -0.070312 Ry*
G(1s) = -4.944536, G(2s) = -4.993191
smooth part of G: 1s -0.112562, 2s -0.024470
rho: 1s-2s 0.081209, 1s-3s 0.081220 a*
R=0.05 a*: depth 650.1209, 2s -0.301995 Ry*
R=0.10 a*: depth 132.8393, 2s -0.301719 Ry*
R=0.20 a*: depth 27.0098, 2s -0.300964 Ry*
R=0.40 a*: depth 5.9698, 2s -0.298783 Ry*
d, g, f = 63.3155, 4.3672, 16.2892 Ry*
A1 2s = -0.301719 Ry* = -8.552 meV
T2 2s = -0.261982 Ry* = -7.426 meV
E 2s = -0.256113 Ry* = -7.260 meV
Reference core lengths are in a*; errors are relative to core shift
Yukawa 0.05: strength = 9.44026 (dimensionless)
  2s -0.301573, 3s -0.125601 Ry*
  prediction error: 2s 0.28%, 3s 0.31%
Gauss 0.1: strength = 129.87763 Ry*
  2s -0.301388, 3s -0.125545 Ry*
  prediction error: 2s 0.64%, 3s 0.70%
Gauss 1: strength = 1.50576 Ry*
  2s -0.286665, 3s -0.121202 Ry*
  prediction error: 2s 41.06%, 3s 44.04%
Gauss 4: strength = 0.58290 Ry*
  2s -0.417326, 3s -0.140442 Ry*
  prediction error: 2s -69.09%, 3s -50.45%
PASS
```
